# Planar estimates of steady copper leakage through a cylindrical via liner

A copper-filled via of radius $a$ is surrounded by a diffusion barrier, the liner, of thickness $t$. Copper leaks radially outward through the liner at a steady rate $J$, in atoms per unit time. If the liner is treated as a flat sheet, the estimated leakage $J_{\rm pl}$ depends on which area the sheet is given. With $x=t/a$, the error relative to the true leakage is

$$
\frac{J_{\rm pl}}{J}-1=
\begin{cases}
-\dfrac{x}{2}+O(x^2), & \text{area of the inner surface},\\[2mm]
+\dfrac{x^2}{12}+O(x^3), & \text{area of the mid-surface}.
\end{cases}
$$

The inner area gives an underestimate of first order in the curvature parameter $x$, and the mid-surface area gives an overestimate of second order. Both statements hold for a liner of uniform diffusivity with fixed concentrations on its two faces.

Let the liner occupy $a<r<b$, with $b=a+t$, and let the via have height $L$. The copper concentration in the liner is $c(r)$, with $c(a)=c_a$ and $c(b)=c_b<c_a$, and $\Delta c=c_a-c_b$. Copper moves by diffusion alone, with diffusivity $D$, and there is no flow along the axis. An electric force on copper ions inside the liner is left out, which is reasonable for a conducting liner, where the field is small.

By Fick's law the outward flux density is $-D\,dc/dr$. The number of atoms crossing a cylinder of radius $r$ per unit time is this density times the area $2\pi rL$. In the steady state the number of atoms between any two such cylinders does not change, so the same number crosses each of them, and $J$ does not depend on $r$:

$$
J=-2\pi rL\,D\,\frac{dc}{dr}.
$$

The flux density therefore falls as $1/r$, because a fixed current spreads over a growing area. Dividing by $r$ and integrating across the liner gives

$$
J\int_a^b\frac{dr}{r}=-2\pi LD\int_{c_a}^{c_b}dc=2\pi LD\,\Delta c,
\qquad
J=\frac{2\pi LD\,\Delta c}{\ln(b/a)} .
$$

A flat sheet of area $A$ and thickness $t$ would pass $J_{\rm pl}=DA\,\Delta c/t$. Let $A$ be the area of the cylinder at $r_s=a+st$, where $s=0$ is the inner surface, $s=\tfrac12$ the mid-surface and $s=1$ the outer surface. Then $A=2\pi r_sL$, and division by $J$ cancels $2\pi LD\,\Delta c$:

$$
\frac{J_{\rm pl}}{J}=\frac{r_s}{t}\ln\frac ba=(1+sx)\,\frac{\ln(1+x)}{x}.
$$

The last form follows from $r_s/t=(1+sx)/x$ and $b/a=1+x$. The diffusivity and the concentrations have dropped out, so the error is a matter of geometry.

For small $x$, $\ln(1+x)=x-x^2/2+x^3/3-\dots$, and hence

$$
\frac{J_{\rm pl}}{J}=(1+sx)\left(1-\frac x2+\frac{x^2}{3}-\dots\right)
=1+\left(s-\frac12\right)x+\left(\frac13-\frac s2\right)x^2+\dots
$$

The first-order term is the sum of $sx$, from the chosen area, and $-x/2$, from the logarithm. Among surfaces at a fixed fraction $s$ of the thickness, only $s=\tfrac12$ removes it. The second-order coefficient is then $\tfrac13-\tfrac14=\tfrac1{12}$. For $s=0$ the error starts with $-x/2$, and for $s=1$ with $+x/2$.

A series shows how the error behaves as $x\to0$, but not how far it can be trusted at a given $x$. Bounds supply that. For $u>0$,

$$
\frac1{1+u}-(1-u)=\frac{u^2}{1+u}>0,\qquad
(1-u+u^2)-\frac1{1+u}=\frac{u^3}{1+u}>0 .
$$

So $1/(1+u)$ lies between $1-u$ and $1-u+u^2$. Integrating from $0$ to $x$ and dividing by $x$ gives, for the inner area and any $x>0$,

$$
-\frac x2<\frac{J_{\rm pl}}{J}-1<-\frac x2+\frac{x^2}3 .
$$

For the mid-surface it is convenient to use its radius $r_m=(a+b)/2$ and the parameter $\varepsilon=t/(2r_m)=x/(2+x)$, which is less than 1. Then $a=r_m(1-\varepsilon)$ and $b=r_m(1+\varepsilon)$, so that

$$
\ln\frac ba=\ln\frac{1+\varepsilon}{1-\varepsilon}
=2\left(\varepsilon+\frac{\varepsilon^3}3+\frac{\varepsilon^5}5+\dots\right).
$$

The even powers cancel between the two logarithms. Since $r_m/t=1/(2\varepsilon)$,

$$
\frac{J_{\rm pl}}{J}=1+\frac{\varepsilon^2}3+\frac{\varepsilon^4}5+\frac{\varepsilon^6}7+\dots
$$

Every term is positive, so the error exceeds $\varepsilon^2/3$. Replacing the coefficients $\tfrac15,\tfrac17,\dots$ by the larger $\tfrac13$ turns the series into a geometric one, which gives the upper bound:

$$
\frac{\varepsilon^2}{3}<\frac{J_{\rm pl}}{J}-1<\frac{\varepsilon^2}{3(1-\varepsilon^2)} .
$$

To return to $x$, write $\varepsilon^2=\tfrac14x^2(1+x/2)^{-2}=\tfrac14x^2(1-x+\dots)$. The error is then $\tfrac1{12}x^2(1-x+\dots)$, in agreement with the first expansion.

The physical reason for the cancellation appears when the logarithm is read as an average. Let $\langle\cdot\rangle$ denote the average over the thickness, $\langle f\rangle=t^{-1}\int_a^bf\,dr$. Then $\ln(b/a)=t\langle1/r\rangle$, and

$$
\frac{J_{\rm pl}}{J}=r_s\left\langle\frac1r\right\rangle .
$$

Each thin shell of the liner resists the flow in proportion to $1/r$, and the shells act in series. With $y=r-r_m$,

$$
\left\langle\frac1r\right\rangle=\frac1{r_m}\left(1-\frac{\langle y\rangle}{r_m}+\frac{\langle y^2\rangle}{r_m^2}-\dots\right),
\qquad \langle y\rangle=0,\quad \langle y^2\rangle=\frac{t^2}{12}.
$$

Shells inside the mid-surface have less area and resist more, shells outside it resist less, and to first order the two deviations cancel. What remains is $t^2/(12r_m^2)=\varepsilon^2/3$. Its sign is fixed by the curve $1/r$, which lies above its tangent at $r_m$. The average of $1/r$ therefore exceeds $1/r_m$, the mid-surface estimate understates the resistance, and it overstates the leakage.

The orders can be checked without using the logarithm. The radial diffusion equation was solved numerically on 200 thin shells, and the planar estimates were compared with the resulting flux at $x=0.02$ and $x=0.01$. If an error varies as $x^n$, halving $x$ divides it by $2^n$. The exponents found were $n=0.991$ for the inner area and $n=1.986$ for the mid-surface. The small departures from 1 and 2 come from the next terms of the series: the factor $1-x$ in the mid-surface error lowers its exponent by about $0.01/\ln2=0.014$. The same factor explains why the mid-surface error divided by $x^2$ is $0.0825$ at $x=0.01$, instead of $1/12=0.0833$.

For very thick liners the advantage of the mid-surface is lost. As $x\to\infty$ the inner-area ratio $\ln(1+x)/x$ tends to zero, an error of $-100\,\%$, while the mid-surface ratio $(\tfrac12+1/x)\ln(1+x)$ grows without limit. The two errors have equal size when

$$
\left(\frac12+\frac1x\right)\ln(1+x)-1=1-\frac{\ln(1+x)}x,
\qquad\text{that is,}\qquad
f(x)=\ln(1+x)-\frac{4x}{x+4}=0 .
$$

Here $f(0)=0$, and the derivative is

$$
f'(x)=\frac1{1+x}-\frac{16}{(x+4)^2}=\frac{x(x-8)}{(1+x)(x+4)^2}.
$$

So $f$ falls until $x=8$ and rises afterwards, and it has one positive root, $x=35.4$. Below this value the mid-surface estimate is the better one. At the root both estimates are wrong by about $90\,\%$, so the crossover has no practical use except to show that the mid-surface rule belongs to thin liners.

For a worked example take $a=20$ nm, $t=3$ nm and $L=100$ nm, at an anneal temperature of 673 K. The liner is of the tantalum nitride type, with the rough values $D=10^{-17}\ \mathrm{cm^2/s}=10^{-3}\ \mathrm{nm^2/s}$ and $c_a=10^{19}\ \mathrm{cm^{-3}}=0.01\ \mathrm{nm^{-3}}$. The surroundings are taken as an ideal sink, $c_b=0$. Then $x=0.15$, $\ln(b/a)=\ln(23/20)=0.139762$, and

$$
J=\frac{2\pi\,(100)(10^{-3})(0.01)}{0.139762}\ \mathrm{s^{-1}}=0.04496\ \text{atoms/s},
$$

or about 162 atoms per hour. The planar estimates for the inner surface and the mid-surface, at 20 and 21.5 nm, are

$$
\frac{2\pi(20)(100)(10^{-3})(0.01)}{3}=0.04189,\qquad
\frac{2\pi(21.5)(100)(10^{-3})(0.01)}{3}=0.04503\ \text{atoms/s}.
$$

Their errors are $-6.8\,\%$ and $+0.16\,\%$. The outer area, at 23 nm, gives $+7.2\,\%$. The leading terms $-x/2=-7.5\,\%$ and $x^2/12=0.19\,\%$ overstate the size of the first two errors somewhat, because the next term has the opposite sign in each case. The bounds are tighter for the mid-surface: $\varepsilon=3/43$ places its error between $0.162\,\%$ and $0.163\,\%$. The radius that would make the planar formula exact is $t/\ln(b/a)=21.465$ nm, which is 0.035 nm inside the mid-surface.

The difference in order is also visible in the thickness that can be tolerated. With $a$ held at 20 nm, the inner-area error reaches $1\,\%$ in size at $t=0.41$ nm, and the mid-surface error at $t=8.3$ nm. The first liner would be only an atomic layer or two thick, so for a real barrier in this via the inner area does not give one-per-cent geometry.

The result survives one complication and fails under another. Suppose first that $D$ depends on the local concentration but not on position. The integration above then gives $J\ln(b/a)=2\pi L\int_{c_b}^{c_a}D(c)\,dc$, while the flat sheet gives $J_{\rm pl}\,t=A\int_{c_b}^{c_a}D(c)\,dc$. The same integral replaces $D\,\Delta c$ in both, and the ratio is unchanged.

Suppose instead that $D$ depends on position, as in a liner made of two layers, with the concentration continuous between them. Then

$$
J\int_a^b\frac{dr}{rD(r)}=2\pi L\,\Delta c,\qquad
J_{\rm pl}\int_a^b\frac{dr}{D(r)}=2\pi r_sL\,\Delta c,
\qquad
\frac{J_{\rm pl}}J=r_s\left\langle\frac1r\right\rangle_{\!w},
$$

where the average now has a weight $w$ proportional to $1/D$. The first-order term vanishes when $r_s$ is the weighted mean radius $r_c=\langle r\rangle_w$, the centroid of the resistance. If the centroid is not at the middle, the mid-surface error is again of first order.

Let the outer half of the liner have a diffusivity ten times lower than the inner half. The halves are centred at $r_m\mp t/4$ and carry the weights $1/11$ and $10/11$, so

$$
r_c-r_m=\frac t4\cdot\frac{10-1}{11}=0.2045\,t .
$$

For the 3 nm liner the centroid lies 0.61 nm outside the mid-surface, at 22.11 nm. The mid-surface area is then too small by the factor $21.5/22.11$, an error of $-2.8\,\%$, and the small positive variance term brings it to the computed $-2.7\,\%$. Numerical solutions for this double layer, again at $x=0.02$ and $0.01$, gave the exponents 0.987 for the mid-surface and 1.983 for the centroid.

The model also assumes that the steady state has been reached. If the liner is free of copper at first, the outflow starts late. To find the delay for a flat liner, let $z$ run from the inner face to the outer one, let $c_s=c_a(1-z/t)$ be the steady profile, and let $U(z)=\int_0^\infty(c-c_s)\,d\tau$ be the accumulated deviation from it over the time $\tau$. Integrating the diffusion equation over all times gives $DU''=c_s$, because the deviation rises from $-c_s$ to zero. With $U=0$ at both faces,

$$
U=\frac{c_a}{D}\left(\frac{z^2}2-\frac{z^3}{6t}-\frac{zt}3\right),\qquad
DU'(t)=c_a\left(t-\frac t2-\frac t3\right)=\frac{c_at}6 .
$$

This is the number of atoms per unit area missing from the outflow. Divided by the steady flux density $Dc_a/t$, it gives the delay $t^2/(6D)=9/(6\times10^{-3})=1500$ s. The time-dependent solution for the cylindrical liner also gives 1500 s. In a four-hour anneal of 14400 s the steady formula predicts 647 released atoms, and the delay reduces this by $10.4\,\%$ to 580. By the end of the anneal the rate itself is steady, but the total still carries the initial deficit.

At a use temperature of 378 K the situation is different. With a rough activation energy of 2 eV for $D$, the delay becomes about $2\times10^7$ years. In this model a liner that enters service free of copper does not reach steady leakage there, and the steady formula does not describe it. A liner that has been through the anneal above already holds the steady profile, which does not depend on the value of $D$. If the concentrations at its faces stayed the same on cooling, the steady formula would hold at once with the smaller $D$. If they changed, the profile would need a time of the order of the delay to adjust. The delay is very sensitive to the activation energy: 1.5 eV would shorten the delay by a factor of roughly 800.

Copper vias in integrated circuits do use tantalum and tantalum nitride barriers a few nanometres thick, and the dimensions and anneal temperature above are in that regime. The diffusivity and the dissolved concentration are much less certain. They depend on grain boundaries, defects and composition, and may differ from the chosen values by orders of magnitude. The leakage in atoms per second is uncertain to the same degree, while the geometrical ratios are not affected as long as $D$ does not vary with position in the liner. Real liners often combine a tantalum and a nitride layer, which breaks the assumption of uniform $D$. For the assumed tenfold contrast, that moves the mid-surface error from $+0.16\,\%$ to $-2.7\,\%$.

The ideal sink is another idealisation. If the surrounding dielectric has a rough diffusivity of $10^{-15}\ \mathrm{cm^2/s}$, the same copper solubility as the liner, and a sink at radius 50 nm, its resistance adds to that of the liner in the ratio

$$
\frac{10^{-17}}{10^{-15}}\,\frac{\ln(50/23)}{\ln(23/20)}=5.6\,\% ,
$$

which lowers the steady leakage by about $5\,\%$. A solubility lower by a factor $K<1$ divides this resistance by $K$, so at $K=0.056$ the dielectric would resist as much as the liner. An electric field in the dielectric would change this estimate, since copper ions drift in it.

Variations in shape matter as well. If the thickness falls linearly with depth from 3.6 to 2.4 nm at fixed inner radius, and the radial formula is applied at each depth, the leakage rises by $1.3\,\%$, because the thin parts gain more than the thick parts lose. Near the ends of the via the flow need not be purely radial. If the flat ends meet metal and leak nothing themselves, a disturbance of the flow dies out along the axis over a length of the order of $t$, or $3\,\%$ of the height at each end. This is the extent of the disturbed region, not the size of the change in leakage. An end covered by the same liner and facing a sink would add a leakage of its own, since its flat face alone would pass as much copper as $a^2\ln(b/a)/(2t)\approx9$ nm of side wall. Depletion of the copper is negligible, since the 580 atoms are a fraction $5\times10^{-5}$ of those in the via.

Finally, 580 atoms is a small number. If they leave independently, the count for a single via fluctuates by about $1/\sqrt{580}=4.2\,\%$, whereas the mid-surface error amounts to about one atom in the 647 of the steady estimate. The inner-area error amounts to about 44 atoms, which exceeds the fluctuation. Choosing the mid-surface thus removes a geometrical error larger than the counting fluctuation of one via, but it does not make the leakage known to $0.2\,\%$. The uncertainty of the diffusivity and the concentration is far larger than that, and so are most of the other effects sized above. The main values are in the numerical output.

## Values computed for the example and the checks

```
GENERAL TESTS (pure numbers)
order of inner-area error: 0.991
order of mid-surface error: 1.986
mid-surface error / x^2 at x = 0.01: 0.0825
double layer, order with mid-surface: 0.987
double layer, order with centroid: 1.983
t/a above which inner area beats mid-surface: 35.4
EXAMPLE INPUTS (material values are rough)
inner radius a: 20.0 nm
liner thickness t: 3.0 nm
outer radius b: 23.0 nm
via height L: 100 nm
anneal temperature: 673 K
liner diffusivity D: 1.0e-17 cm2/s
copper concentration at inner face: 1.0e+19 cm^-3
EXAMPLE RESULTS
x = t/a: 0.1500
ln(b/a): 0.139762
true leakage: 0.04496 atoms/s = 161.84 atoms/h
planar, inner area: 0.04189 atoms/s, error -6.825 %
planar, mid-surface: 0.04503 atoms/s, error +0.163 %
planar, outer area: 0.04817 atoms/s, error +7.151 %
leading term -x/2: -7.500 %
leading term x^2/12: +0.1875 %
thickness for 1 % error, inner area: 0.41 nm
thickness for 1 % error, mid-surface: 8.29 nm
NEGLECTED EFFECTS
anneal time: 14400 s
start-up delay at anneal: 1500 s
rate shortfall at end of anneal: 2.8e-05 %
shortfall of released copper: 10.4 %
atoms released in anneal, steady rate: 647
atoms released in anneal, with delay: 580
counting fluctuation 1/sqrt(atoms): 4.2 %
fraction of via copper lost: 5.4e-05
use temperature: 378 K
rough activation energy: 2.0 eV
start-up delay at use temperature: 2.3e+07 years
rough dielectric diffusivity: 1.0e-15 cm2/s
sink radius in dielectric: 50 nm
dielectric / liner resistance: 5.6 %
double-layer diffusivity ratio: 10
double-layer mid-surface error: -2.70 %
leakage change, thickness varying +-20 %: +1.27 %
end region t/L, per end: 3.0 %
```
